# The Free-Particle No-Pair Equation for an Electron in a Coulomb Field

**Q.** The Dirac equation for one electron in a Coulomb field can be solved. Why remove part of it with a projector?

**A.** For one electron there is no need; the reason appears with two. Leave out their mutual repulsion. One electron can have any energy above $mc^2$ and the other any energy below $-mc^2$, so the sum can take any real value. Every two-electron bound level is then degenerate with a continuum. Restricting each electron to positive-energy states removes this continuum and leaves only the ordinary one, in which an electron is ionized. The one-electron problem shows what this restriction costs, because there the Dirac answer is available for comparison.

I use Hartree atomic units but keep the electron mass $m$ visible until numbers are needed. The nucleus is a fixed point charge $Z$, so there is no recoil, and with one electron there is no Breit interaction. The Hamiltonian is $D+V$, with

$$D(\mathbf p)=c\,\boldsymbol\alpha\cdot\mathbf p+\beta mc^2,\qquad V=-\frac Zr .$$

**Q.** "Positive energy" needs a definition. Positive for which Hamiltonian?

**A.** For the free one, $D$. This is a choice, and it has consequences. The matrices satisfy $\alpha_i\alpha_j+\alpha_j\alpha_i=2\delta_{ij}$, $\alpha_i\beta+\beta\alpha_i=0$ and $\beta^2=1$. On squaring $D$ the cross terms cancel, and

$$D^2=c^2p^2+m^2c^4\equiv E_p^2 .$$

The eigenvalues of $D(\mathbf p)$ are therefore $\pm E_p$. An operator that gives 1 on the states with $D=E_p$ and 0 on those with $D=-E_p$ is

$$\Lambda(\mathbf p)=\frac{E_p+D}{2E_p}=\frac{E_p+c\,\boldsymbol\alpha\cdot\mathbf p+\beta mc^2}{2E_p}.$$

**Q.** Show me that it is a projector, and how many states it keeps.

**A.** Using $D^2=E_p^2$,

$$\Lambda^2=\frac{E_p^2+2E_pD+D^2}{4E_p^2}=\frac{2E_p^2+2E_pD}{4E_p^2}=\Lambda,\qquad D\Lambda=\frac{E_pD+E_p^2}{2E_p}=E_p\Lambda .$$

It is Hermitian because $D$ is. The matrices $\alpha_i$ and $\beta$ are traceless, so $\mathrm{tr}\,\Lambda=4E_p/(2E_p)=2$. Two states survive at each momentum, the two spin states of an electron.

The projected problem is

$$\Lambda(D+V)\Lambda\Psi=E\Psi,\qquad \Lambda\Psi=\Psi .$$

The second condition excludes the negative-energy subspace, on which the projected operator vanishes and would give spurious solutions with $E=0$.

**Q.** $\Psi$ still has four components. Where do two of them go?

**A.** The condition $\Lambda\Psi=\Psi$ fixes them. In the standard representation write $\Psi=(\chi,\eta)$, each part with two components. Then $D\Psi=E_p\Psi$ reads

$$mc^2\chi+c\,\boldsymbol\sigma\cdot\mathbf p\,\eta=E_p\chi,\qquad c\,\boldsymbol\sigma\cdot\mathbf p\,\chi-mc^2\eta=E_p\eta .$$

The second equation gives

$$\eta=K_p\,\boldsymbol\sigma\cdot\mathbf p\,\chi,\qquad K_p=\frac{c}{E_p+mc^2}.$$

The first is then satisfied: since $(\boldsymbol\sigma\cdot\mathbf p)^2=p^2$, its second term is $c^2p^2\chi/(E_p+mc^2)=(E_p-mc^2)\chi$.

Normalization needs

$$1+K_p^2p^2=1+\frac{E_p-mc^2}{E_p+mc^2}=\frac{2E_p}{E_p+mc^2}.$$

So the $4\times2$ matrix

$$u(\mathbf p)=A_p\begin{pmatrix}1\\K_p\,\boldsymbol\sigma\cdot\mathbf p\end{pmatrix},\qquad A_p=\sqrt{\frac{E_p+mc^2}{2E_p}},$$

satisfies $u^\dagger u=1$. Its columns span the two-dimensional range of $\Lambda$, hence $uu^\dagger=\Lambda$. The blocks confirm it: $A_p^2=(E_p+mc^2)/2E_p$, $A_p^2K_p=c/2E_p$ and $A_p^2K_p^2p^2=(E_p-mc^2)/2E_p$.

**Q.** I could rotate the two columns differently at each $\mathbf p$. Is your equation then a matter of taste?

**A.** Its appearance is, its spectrum is not. Another orthonormal frame is $uW$ with $W(\mathbf p)$ a unitary $2\times2$ matrix, which is a unitary change of the two-component function. I fix it by requiring a Hermitian, positive upper block. That block is $A_pW$, and a matrix that is both unitary and positive is the identity, so $W=1$.

**Q.** Now the potential. It is not diagonal in momentum, and it does not commute with $\Lambda$.

**A.** That is where the kinematic factors come from. With $\Psi(\mathbf r)=(2\pi)^{-3/2}\int d^3p\,e^{i\mathbf p\cdot\mathbf r}\Psi(\mathbf p)$, multiplication by $V$ becomes

$$(V\Psi)(\mathbf p)=\frac1{(2\pi)^3}\int d^3k\,\tilde V(\mathbf p-\mathbf k)\Psi(\mathbf k),\qquad \tilde V(\mathbf q)=\int d^3r\,e^{-i\mathbf q\cdot\mathbf r}V(r).$$

A screening factor $e^{-\mu r}$, removed at the end, makes the integral converge:

$$\tilde V(\mathbf q)=-\frac{4\pi Z}{q}\int_0^\infty dr\,\sin(qr)\,e^{-\mu r}=-\frac{4\pi Z}{q^2+\mu^2}\to-\frac{4\pi Z}{q^2}.$$

The kernel is thus $-4\pi Z/(8\pi^3q^2)=-Z/(2\pi^2q^2)$.

Put $\Psi(\mathbf p)=u(\mathbf p)\varphi(\mathbf p)$ and multiply the projected equation by $u^\dagger(\mathbf p)$. Since $u^\dagger\Lambda=u^\dagger uu^\dagger=u^\dagger$ and $u^\dagger Du=E_p$,

$$E_p\varphi(\mathbf p)-\frac{Z}{2\pi^2}\int d^3k\,\frac{u^\dagger(\mathbf p)u(\mathbf k)}{|\mathbf p-\mathbf k|^2}\,\varphi(\mathbf k)=E\varphi(\mathbf p).$$

The overlap of the two frames is

$$u^\dagger(\mathbf p)u(\mathbf k)=A_pA_k\left[1+K_pK_k(\boldsymbol\sigma\cdot\mathbf p)(\boldsymbol\sigma\cdot\mathbf k)\right],$$

so the two-component equation is

$$E_p\varphi(\mathbf p)-\frac{Z}{2\pi^2}\int d^3k\,\frac{A_pA_k\left[1+K_pK_k(\boldsymbol\sigma\cdot\mathbf p)(\boldsymbol\sigma\cdot\mathbf k)\right]}{|\mathbf p-\mathbf k|^2}\,\varphi(\mathbf k)=E\varphi(\mathbf p).$$

**Q.** Has anything been approximated in that last step?

**A.** No. Multiplying the equation by $u(\mathbf p)$ and using $uu^\dagger=\Lambda$ restores the projected four-component equation. Also $\int\Psi^\dagger\Psi=\int\varphi^\dagger\varphi$, so $\varphi$ is normalized in the ordinary way. The physical approximation was made earlier, when the negative-energy states were dropped.

**Q.** What do the factors mean? I see a spinless-looking $A_pA_k$ and an odd product of spin matrices.

**A.** The Coulomb field acts on upper and lower components alike. The 1 in the bracket is the upper contribution, and the spin product is the lower one. From $\sigma_i\sigma_j=\delta_{ij}+i\epsilon_{ijl}\sigma_l$,

$$(\boldsymbol\sigma\cdot\mathbf p)(\boldsymbol\sigma\cdot\mathbf k)=\mathbf p\cdot\mathbf k+i\boldsymbol\sigma\cdot(\mathbf p\times\mathbf k).$$

At low momentum these become familiar terms. There $mc^2/E_p\simeq1-p^2/2m^2c^2$, so

$$A_p^2=\tfrac12\left(1+\frac{mc^2}{E_p}\right)\simeq1-\frac{p^2}{4m^2c^2},\qquad A_p\simeq1-\frac{p^2}{8m^2c^2},\qquad K_p\simeq\frac1{2mc}.$$

Through order $c^{-2}$ the overlap is

$$1-\frac{p^2+k^2}{8m^2c^2}+\frac{\mathbf p\cdot\mathbf k+i\boldsymbol\sigma\cdot(\mathbf p\times\mathbf k)}{4m^2c^2}
=1-\frac{|\mathbf p-\mathbf k|^2}{8m^2c^2}+\frac{i\boldsymbol\sigma\cdot(\mathbf p\times\mathbf k)}{4m^2c^2}.$$

Multiply by $\tilde V=-4\pi Z/q^2$ with $\mathbf q=\mathbf p-\mathbf k$. The second term gives the constant $+\pi Z/2m^2c^2$, a repulsive contact potential: the Darwin term. In the third, $\mathbf p\times\mathbf k=\mathbf q\times\mathbf k$, and $i\mathbf q\tilde V$ is the transform of $\nabla V=Z\mathbf r/r^3$. It gives $Z\,\boldsymbol\sigma\cdot(\mathbf r\times\mathbf p)/(4m^2c^2r^3)$, the spin-orbit term.

The neglected remainder is of fourth order in momentum, so halving both momenta should divide it by about 16; the numerical check finds 15.94. The expansion fails for momenta comparable with $mc$, while the unexpanded factors remain bounded there.

**Q.** A three-dimensional integral equation is not yet an energy. Can you reduce it for the ground state?

**A.** For an $s_{1/2}$ state take $\varphi(\mathbf p)=f(p)\,\xi/p$, with $\xi$ a constant spinor. Let $x$ be the cosine of the angle between $\mathbf p$ and $\mathbf k$, and define

$$z=\frac{p^2+k^2}{2pk},\qquad |\mathbf p-\mathbf k|^2=2pk(z-x),\qquad b_p=pK_p .$$

The number $b_p$ is the ratio of lower to upper amplitude at momentum $p$. Averaging over the azimuth of $\mathbf k$ about $\mathbf p$ removes $\mathbf p\times\mathbf k$, leaving $1+b_pb_kx$ in the bracket. The two integrals are

$$\int_{-1}^1\frac{dx}{z-x}=\ln\frac{z+1}{z-1}\equiv2Q_0(z),$$

$$\int_{-1}^1\frac{x\,dx}{z-x}=\int_{-1}^1\left(-1+\frac z{z-x}\right)dx=2(zQ_0-1)\equiv2Q_1(z).$$

The azimuth gives $2\pi$ and the denominator $1/(2pk)$, so the angular integral is $(2\pi/pk)(Q_0+b_pb_kQ_1)$. With the measure $k^2dk$ and $\varphi\propto f(k)/k$, all powers of $k$ cancel. Multiplying the equation by $p$ and subtracting the rest energy, with $\varepsilon=E-mc^2$, gives

$$(E_p-mc^2)f(p)-\frac Z\pi\int_0^\infty dk\,A_pA_k\left[Q_0(z)+b_pb_kQ_1(z)\right]f(k)=\varepsilon f(p).$$

**Q.** At large momentum the kinetic energy grows only as $cp$. What stops the electron from falling into the nucleus?

**A.** In this channel, a limit on $Z$. At large $p$ we have $A_p\to1/\sqrt2$ and $b_p\to1$. Set $p=e^t$, $k=e^{t'}$ and $g=pf$. Then $z=\cosh(t-t')$, and the energy functional becomes

$$c\int g(t)^2dt-\frac Z{2\pi}\iint g(t)g(t')\,q(t-t')\,dt\,dt',\qquad q(s)=Q_0(\cosh s)+Q_1(\cosh s).$$

Since $q>0$ and $|g(t)g(t')|\le\frac12[g(t)^2+g(t')^2]$, the double integral is at most $\int q\,ds\int g^2dt$.

The area under $q$ follows from series. For $s>0$, $Q_0=\ln\coth(s/2)=2\sum_{n\,\rm odd}e^{-ns}/n$, so

$$\int_{-\infty}^\infty Q_0\,ds=4\sum_{n\,\rm odd}\frac1{n^2}=\frac{\pi^2}2 .$$

In $Q_1=\cosh s\,Q_0-1$ the constant cancels, and the coefficient of $e^{-2js}$ is $\frac1{2j-1}+\frac1{2j+1}=\frac{4j}{4j^2-1}$. Hence

$$\int_{-\infty}^\infty Q_1\,ds=4\sum_{j\ge1}\frac1{4j^2-1}=2\sum_{j\ge1}\left(\frac1{2j-1}-\frac1{2j+1}\right)=2 .$$

The functional is non-negative if

$$Z\le Z_c=\frac{2\pi c}{\pi^2/2+2}=\frac{2c}{\pi/2+2/\pi}\approx124.2\qquad(c=137.036).$$

Above $Z_c$, a sufficiently broad $g$ makes it negative. Shifting that $g$ to higher $t$ multiplies the momenta, and with them the energy, by a growing factor, so there is no lowest level.

**Q.** You dropped the mass. Could it spoil the bound below $Z_c$?

**A.** No. It can lower the energy by at most a finite amount. The kinetic term obeys $E_p-mc^2\ge cp-mc^2$. The $Q_1$ attraction is no stronger than in the massless case, because $A_pb_p=\sqrt{(E_p-mc^2)/2E_p}\le1/\sqrt2$. The $Q_0$ attraction is stronger. Write $A_p=1/\sqrt2+\delta_p$; then $A_pA_k-\frac12\le\delta_p+\delta_k$, and

$$\delta_p=\frac{A_p^2-1/2}{A_p+1/\sqrt2}\le\frac{mc^2}{2\sqrt2\,E_p}\le\frac{mc}{2\sqrt2\,p}.$$

With $w=\sqrt p\,f$, for which $\int w^2dt=\int f^2dp$, the $\delta_p$ part of the extra attraction has the kernel $\sqrt{pk}\,\delta_pQ_0\le(mc/2\sqrt2)\,e^{|s|/2}Q_0(\cosh s)$. As $Q_0$ falls like $2e^{-|s|}$, this has a finite area, and the same inequality as before bounds its contribution. The $\delta_k$ part is identical.

Numerically, raising the momentum cutoff from about $ce^{12}$ by a factor of 52 moves the $Z=100$ level only from $-6472.40$ to $-6472.41$ hartree. At $Z=150$, raising it by a factor of 59 takes the lowest value from $-1.30\times10^7$ to $-7.70\times10^8$ hartree, also a factor of 59. The energy follows the cutoff, which is collapse, and the two values have no meaning apart from it.

**Q.** Give me a real case where the factors matter.

**A.** Take the $1s$ level of the one-electron ion Sr$^{37+}$, $Z=38$, with $m=1$ from here on. A typical momentum is $p=Z$, where $p/c=0.2773$ and

$$\frac{E_p}{c^2}=\sqrt{1+0.2773^2}=1.0377,\quad A_p=\sqrt{\frac{2.0377}{2.0755}}=0.9909,\quad b_p=\frac{0.2773}{2.0377}=0.1361 .$$

At $p=c$ they are $A_p=0.9239$ and $b_p=0.4142$. Solving the radial equation on a grid in $\ln p$ gives, in hartree,

| Part | Energy |
|---|---:|
| Kinetic, $E_p-c^2$ | $783.409$ |
| Attraction, upper components ($Q_0$) | $-1498.613$ |
| Attraction, lower components ($Q_1$) | $-26.069$ |

The sum of the unrounded parts is $\varepsilon=-741.272$ hartree, or $-20171$ eV. The lower components supply $26.069/1524.682=1.7\%$ of the attraction.

**Q.** The same person derived the factors and put them into the solver. Why should I believe the number?

**A.** Because a second calculation never uses them. It works in position space with four-component Gaussian functions, diagonalizes the free Dirac matrix, keeps its positive-energy eigenvectors, and diagonalizes the full Hamiltonian between them. It also gives $-741.272$ hartree. The test asks for agreement within 3 parts in $10^5$.

**Q.** And the Dirac energy?

**A.** For a point nucleus it is $c^2[\sqrt{1-(Z/c)^2}-1]=-736.440$ hartree. The Schrödinger value is $-Z^2/2=-722$ hartree. Relativity therefore lowers the Dirac level by 14.440 hartree but the no-pair level by 19.272 hartree. The no-pair level is too deep by

$$741.272-736.440=4.832\ \text{hartree}\approx131.5\ \text{eV}.$$

That is 0.66% of the Dirac energy, but $4.832/14.440=33\%$ of the relativistic shift. These digits belong to the point-nucleus model, not to the measured ion. A nucleus of realistic size (rms radius 4.22 fm) raises the no-pair level by 0.026 hartree and the Dirac level by 0.014 hartree, which changes the gap to 4.82 hartree, and radiative corrections are left out altogether.

**Q.** Removing states should raise a ground-state energy. Yours went down.

**A.** That rule holds when the omitted states lie above the level. These lie below, and coupling to lower states pushes a level up. In second order, restoring the coupling changes the energy by

$$\Delta=\sum_{-}\frac{|\langle-|V|\psi\rangle|^2}{E-E_-}>0,\qquad E\simeq c^2,\quad E_-\simeq-E_p .$$

For small $Z/c$ this can be evaluated. Anticipating that momenta $p\sim c\gg Z$ dominate, and noting that $\psi(\mathbf k)$ is concentrated at $k\sim Z$, I replace $|\mathbf p-\mathbf k|^2$ by $p^2$:

$$(V\psi)(\mathbf p)\simeq-\frac Z{2\pi^2p^2}\int d^3k\,\psi(\mathbf k)=-\frac{Z}{2\pi^2p^2}(2\pi)^{3/2}\psi(\mathbf r=0).$$

With the Schrödinger density $|\psi(0)|^2=Z^3/\pi$, its square is $2Z^5/(\pi^2p^4)$. To this order the spinor of $\psi$ is purely upper, and its weight in the negative-energy states at $\mathbf p$ is $1-A_p^2=(E_p-c^2)/2E_p$. Therefore

$$\Delta\simeq\int_0^\infty4\pi p^2dp\,\frac{2Z^5}{\pi^2p^4}\,\frac{E_p-c^2}{2E_p(E_p+c^2)} .$$

Put $p=cy$ and $E_p=c^2e$, so that $y^2=(e-1)(e+1)$:

$$\Delta\simeq\frac{8Z^5}{\pi c^3}\int_0^\infty\frac{dy}{2e(e+1)^2}.$$

With $y=\sinh s$, $dy/e=ds$ and $e+1=2\cosh^2(s/2)$, the integral is

$$\frac18\int_0^\infty\frac{ds}{\cosh^4(s/2)}=\frac14\int_0^1(1-\tau^2)\,d\tau=\frac16,\qquad \tau=\tanh\frac s2 ,$$

and

$$\Delta\simeq\frac{4Z^5}{3\pi c^3}.$$

The integrand is finite at $y=0$ and extends to $y\sim1$, so momenta $p\lesssim Z$ contribute only a fraction of order $Z/c$. For small $Z/c$ this justifies the assumption $p\sim c$.

**Q.** For strontium that gives 13.07 hartree, not 4.83.

**A.** Yes. The formula is a limit for small $Z/c$, and at $Z=38$ the computed gap is only 0.37 of it. The approach to the limit is slow. The lower part of $\psi$, which I neglected, is proportional to $\boldsymbol\sigma\cdot\nabla\psi/c$, and near the nucleus $\nabla\psi\simeq-Z\hat{\mathbf r}\,\psi(0)$. Multiplied by $V$, it has a transform of order $Z^2/(cp^2)$. The amplitude I kept is of order $b_pZ/p^2\sim Z/(cp)$ for $p\lesssim c$. The relative correction is $Z/p$, and integrating it over $Z<p<c$ gives a term of order $(Z/c)\ln(c/Z)$. At $Z=38$ the lower part is the largest cause of the shortfall but not the only one. The second-order sum, with the no-pair $\psi$ and the denominator $c^2+E_p$, gives 0.83 of the formula without the lower part and 0.42 with it, against the full 0.37.

Treating $Z$ as a continuous parameter, the ratio of computed gap to formula is 0.876 at $Z=2$, 0.926 at $Z=1$, 0.957 at $Z=0.5$ and 0.976 at $Z=0.25$. Extrapolation with such a logarithmic term included gives 1.000 at $Z=0$; the test allows a deviation of 1%.

**Q.** Could a better projector close the gap?

**A.** For this one-electron problem, yes. If the projector is built from the positive-branch eigenstates of $D+V$, bound states included, it commutes with $D+V$, and the projected $1s$ energy is the Dirac energy. But constructing it requires the Dirac solution first. The free projector is known in closed form at every momentum. Its price is an energy that depends on the choice of projector, here by 4.8 hartree, so a no-pair energy should be quoted together with the projector that defines it.

## Calculated quantities

```
speed of light c = 137.035999 a.u.
nuclear charge Z = 38
Z/c = 0.277299
at p = Z: p = 38.0000 a.u.
at p = Z: E_p/c^2 = 1.037735
at p = Z: A_p = 0.990867
at p = Z: b_p = p K_p = 0.136082
at p = c: p = 137.0360 a.u.
at p = c: E_p/c^2 = 1.414214
at p = c: A_p = 0.923880
at p = c: b_p = p K_p = 0.414214
projector, largest deviation = 4.4e-16
spinor overlap, largest deviation = 4.4e-16
expansion remainder ratio on halving p = 15.942
Sr37+ 1s kinetic part = 783.40939 hartree
Sr37+ 1s potential, upper (Q0) = -1498.61264 hartree
Sr37+ 1s potential, lower (Q1) = -26.06901 hartree
Sr37+ 1s no-pair energy = -741.27226 hartree
Sr37+ 1s no-pair energy = -20171.05 eV
Sr37+ 1s no-pair, Gaussian basis = -741.27217 hartree
Sr37+ 1s Schroedinger energy = -722.00000 hartree
Sr37+ 1s Dirac energy = -736.44028 hartree
Sr37+ 1s Dirac, Gaussian basis = -736.44021 hartree
Dirac minus no-pair = 4.83198 hartree
Dirac minus no-pair = 131.48 eV
gap / |Dirac energy| = 0.6561 percent
leading Z^5 estimate of gap = 13.06781 hartree
gap / leading estimate at Z = 38: 0.3698
gap / leading estimate at Z = 0.25: 0.9756
gap / leading estimate at Z = 0.50: 0.9571
gap / leading estimate at Z = 1.00: 0.9261
gap / leading estimate at Z = 2.00: 0.8760
gap / leading estimate, Z -> 0: 1.0001
pair integral = 0.166667
critical charge = 124.160
Z = 100 energy, lower cutoff = -6472.399 hartree
Z = 100 energy, higher cutoff = -6472.413 hartree
Z = 150 energy, lower cutoff = -1.304e+07 hartree
Z = 150 energy, higher cutoff = -7.699e+08 hartree
cutoff momentum ratio = 54.60
```
